# Onset of the parasitic surface channel above a buried SiGe layer

## Problem

A p-channel transistor has, from the top down, a gate, an oxide, a silicon cap of thickness $t=3$ nm, a SiGe channel and a silicon buffer. The valence band edge of the SiGe lies $\Delta=0.15$ eV above that of the silicon, so holes prefer the SiGe. A negative gate voltage draws holes into the structure, but it also pulls them towards the oxide. If the pull is strong enough, holes collect at the silicon surface and form a second, parasitic channel there.

At what sheet density of holes does this surface channel open? Treat the holes as a classical charged fluid at low temperature, without confinement energy or thermal spreading, and neglect the depletion charge in the buffer. The relative permittivity of silicon is 11.7.

**Conventions.** The depth $z$ runs downwards from the oxide, so the cap fills $0<z<t$. The elementary charge $e$ is positive, $\varepsilon$ is the full permittivity of silicon, and $\Delta$ is an energy. The symbol $F$ stands for the size of the electric field, which points up towards the gate. Sheet densities are numbers of holes per area: $p_c$ in the SiGe channel, $p_s$ at the surface, and $p=p_c+p_s$ in total.

## A tempting solution

Before the surface channel opens, all holes are in the SiGe. The field presses them against the top of that layer, so they form a thin sheet of charge $ep$ per area at $z=t$. A charged sheet has the field $ep/(2\varepsilon)$ on either side. Across the cap a hole therefore gains the electrostatic energy

$$
e\,\frac{ep}{2\varepsilon}\,t=\frac{e^2pt}{2\varepsilon}.
$$

The surface becomes as favourable as the SiGe when this gain pays for the offset:

$$
\frac{e^2pt}{2\varepsilon}=\Delta
\quad\Rightarrow\quad
p=\frac{2\varepsilon\Delta}{e^2t}\approx 6.5\times10^{12}\ \mathrm{cm^{-2}} .
$$

## Where it fails

The energy balance is sound, but the field is wrong. The value $ep/(2\varepsilon)$ belongs to a sheet alone in space, whereas these holes are held by a gate that carries the opposite charge, $-ep$ per area.

Each planar charge contributes half of its value to the displacement $\varepsilon F$ on either side. Count upward contributions as positive:

- In the cap, above the holes and below the gate, the holes contribute $+ep/2$, since their field points away from them. The gate contributes another $+ep/2$, since its field points towards it. The sum is $ep$.
- In the buffer, below both, the holes contribute $-ep/2$ and the gate $+ep/2$. The sum is zero.

The tempting solution kept the first half and dropped the second. It would also leave a downward field $ep/(2\varepsilon)$ in the buffer. With depletion charge neglected, nothing there could end that field, and it would drive holes away from the gate that is supposed to hold them.

## The right solution

**The field.** Apply Gauss's law to a box whose upper face is at depth $z$ and whose lower face is deep in the buffer, where the field vanishes. All flux leaves through the upper face, so

$$
\varepsilon F(z)=e\times(\text{holes per area deeper than }z).
$$

In an empty cap every hole is deeper than $z$, and the field is uniform:

$$
F=\frac{ep_c}{\varepsilon}.
$$

**The cost of moving a hole.** Take one hole from the top of the SiGe to the oxide. It pays $\Delta$ on entering the silicon and gains $eFt$ on crossing the cap. The net cost is

$$
\Delta-eFt=\Delta-\frac{e^2p_ct}{\varepsilon}.
$$

While this is positive, the surface stays empty. It reaches zero at

$$
p^*=\frac{\varepsilon\Delta}{e^2t}.
$$

**The number.** For silicon $e/\varepsilon=1.5466$ V nm, and $\Delta/e=0.15$ V. Hence

$$
p^*=\frac{0.15\ \mathrm{V}}{1.5466\ \mathrm{V\,nm}\times3.0\ \mathrm{nm}}
=0.0323\ \mathrm{nm^{-2}}=3.2\times10^{12}\ \mathrm{cm^{-2}} .
$$

The cap field at this point is $0.15\ \mathrm{V}/3\ \mathrm{nm}=0.05$ V/nm, or 0.50 MV/cm.

**Beyond the onset.** We must still show that added holes really go to the surface. A hole inside the cap has channel holes below it and so feels an upward field; at low temperature it moves to the oxide. The holes therefore form two sheets, one at the oxide and one at the top of the SiGe.

Hold the total $p$ fixed. The field in the oxide is then fixed too, and only the cap field depends on how the holes are shared. Its energy per area is $\tfrac12\varepsilon F^2t=e^2p_c^2t/(2\varepsilon)$. Each hole in the SiGe lowers the energy by $\Delta$ relative to a hole in silicon. Apart from a constant,

$$
W(p_c)=\frac{e^2t}{2\varepsilon}p_c^2-\Delta p_c .
$$

Its derivative is

$$
\frac{dW}{dp_c}=\frac{e^2t}{\varepsilon}p_c-\Delta
=\frac{e^2t}{\varepsilon}\,(p_c-p^*),
$$

where $\Delta=e^2tp^*/\varepsilon$ was used. The second derivative is positive, so $p_c=p^*$ is a minimum. It can be reached if $p\ge p^*$. If $p<p^*$, the energy falls all the way up to the largest allowed value, $p_c=p$. Thus

$$
p_c=\min(p,p^*),\qquad p_s=p-p_c .
$$

In this model the channel stops filling at $p^*$, and every further hole goes to the surface. The surface holes lie between the gate and the channel, so they screen the channel from any further increase of gate charge.

At the density of the tempting solution, $p=2p^*$, half of the holes would already be at the surface.

## What temperature does to the onset

At 300 K the thermal energy $k_BT=25.85$ meV is about a sixth of $\Delta$, so the corner in $\min(p,p^*)$ must be rounded. The classical problem can still be solved in closed form. Assume Boltzmann statistics, the same permittivity and effective density of states in both materials, and a SiGe layer much thicker than the hole layer in it.

Let $s=t-z$ be the distance from the SiGe towards the oxide, and let $V_T=k_BT/e$. Moving up by $ds$ lowers the hole energy by $eF\,ds$, so within each material the hole concentration $n$ obeys

$$
\frac{dn}{ds}=\frac{F}{V_T}\,n,\qquad \frac{dF}{ds}=\frac{e}{\varepsilon}\,n .
$$

The second equation is Gauss's law: the field grows upwards as more holes are left below. Multiply it by $2F$ and replace $Fn$ by $V_T\,dn/ds$:

$$
\frac{d(F^2)}{ds}=\frac{2eV_T}{\varepsilon}\frac{dn}{ds}
\quad\Rightarrow\quad
F^2-\frac{2eV_T}{\varepsilon}n=\text{constant in each material}.
$$

Deep in the SiGe both $F$ and $n$ vanish, so the constant there is zero. At the top of the SiGe the field is $F_1=ep_c/\varepsilon$ and the concentration $N_1$ satisfies $2eV_TN_1/\varepsilon=F_1^2$. On crossing into the cap, $F$ is continuous but the concentration drops to $N_1e^{-\Delta/k_BT}$. The constant in the cap is therefore

$$
F_1^2-F_1^2e^{-\Delta/k_BT}=\kappa^2F_1^2,
\qquad \kappa^2=1-e^{-\Delta/k_BT}.
$$

Solving the cap relation for $n$ and inserting it in Gauss's law gives an equation for the field alone:

$$
\frac{dF}{ds}=\frac{F^2-\kappa^2F_1^2}{2V_T}.
$$

Try $F=\kappa F_1\coth u(s)$. The left side becomes $-\kappa F_1u'/\sinh^2u$. Since $\coth^2u-1=1/\sinh^2u$, the right side is $\kappa^2F_1^2/(2V_T\sinh^2u)$. They agree if

$$
u'=-\frac{\kappa F_1}{2V_T},\qquad u(s)=u_0-\frac{\kappa F_1s}{2V_T}.
$$

At $s=0$ the field is $F_1$, so $\tanh u_0=\kappa$. Inverting this,

$$
u_0=\frac12\ln\frac{1+\kappa}{1-\kappa}
=\frac12\ln\frac{(1+\kappa)^2}{1-\kappa^2}
=\ln(1+\kappa)+\frac{\Delta}{2k_BT},
$$

because $1-\kappa^2=e^{-\Delta/k_BT}$. At the oxide, $s=t$, all holes lie below and $F=ep/\varepsilon$. Also $eF_1t=\Delta\,p_c/p^*$, by the definition of $p^*$. Putting these together,

$$
p=\kappa p_c\coth\!\left[\ln(1+\kappa)+\frac{\Delta}{2k_BT}
\left(1-\kappa\frac{p_c}{p^*}\right)\right].
$$

**Low temperature.** Here $\kappa\to1$. If $p_c$ is below $p^*$ by a fixed amount, the bracket grows without limit, the hyperbolic cotangent tends to 1, and $p=p_c$. If $p>p^*$, the cotangent must equal $p/p_c>1$, so the bracket stays finite, which requires $p_c\to p^*$. The law $\min(p,p^*)$ returns.

**No offset.** As $\Delta\to0$, $\kappa$ tends to zero and $u_0\approx\kappa$. With $\coth x\approx1/x$ the law becomes

$$
p=\frac{p_c}{1-F_1t/(2V_T)} .
$$

This is right for one uniform material. There $F^2=2eV_Tn/\varepsilon$ throughout, so $dF/dz=-F^2/(2V_T)$ and $F=2V_T/(z+L)$, with $L$ a constant. Then $F_1=2V_T/(t+L)$, and $F_1/[1-F_1t/(2V_T)]=2V_T/L$, which is the field at the oxide.

**Reading the numbers.** A numerical solution of the Poisson equation with Boltzmann holes, made without the closed formula, gives at 300 K the channel densities $p_c/p^*=0.488$, $0.831$ and $1.041$ for $p/p^*=0.5$, $1$ and $2$. The formula gives $0.488$, $0.831$ and $1.042$. At $p=p^*$ about 17% of the holes are thus already in the cap. The density $p^*$ marks a gradual transition, not a threshold below which the cap is empty.

At 30 K the same numerical method gives $0.500$, $0.958$ and $1.005$ for the same three totals, much closer to the sharp law. The slight excess over 1 follows from the formula. For $\kappa\approx1$, setting $p_c=p^*$ leaves $p=p^*\coth(\ln2)=\tfrac53p^*$. Below this total the channel holds less than $p^*$, and above it more. At 30 K the formula keeps this excess below 3% for any total; at 300 K it can be larger.

Thermal spreading also gives the channel sheet a thickness. In the SiGe the field falls with depth below the interface as $2V_T/(\text{depth}+L')$, with $L'=2V_T/F_1$. Half of the channel holes lie within $L'$, since the field has halved there. For $F_1=0.05$ V/nm this is about 1 nm at 300 K, a third of the cap thickness.

## Depletion charge

Ionised donors in the buffer are positive and lie below the cap, so their field also points to the gate. If there are $N_{\mathrm{dep}}$ of them per area, the cap field before the onset is $e(p_c+N_{\mathrm{dep}})/\varepsilon$. The condition $eFt=\Delta$ now gives

$$
p_{\mathrm{onset}}=p^*-N_{\mathrm{dep}},
$$

provided $N_{\mathrm{dep}}<p^*$. Neglecting the depletion charge therefore overestimates the onset.

To size it, let the donor concentration $N_D$ be uniform and depleted over a depth $w$. At a distance $x$ below the top of this region the donors still deeper number $N_D(w-x)$ per area. The voltage across the region is

$$
\psi=\int_0^w\frac{eN_D(w-x)}{\varepsilon}\,dx=\frac{eN_Dw^2}{2\varepsilon},
$$

and hence

$$
N_{\mathrm{dep}}=N_Dw=\sqrt{\frac{2\varepsilon N_D\psi}{e}} .
$$

Hold $\psi$ at a rough 0.75 V. For $N_D=10^{16}\ \mathrm{cm^{-3}}$ the depletion charge is $3.1\times10^{11}\ \mathrm{cm^{-2}}$ and the onset falls to $2.9\times10^{12}\ \mathrm{cm^{-2}}$. For $10^{17}\ \mathrm{cm^{-3}}$ the values are $9.8\times10^{11}$ and $2.2\times10^{12}\ \mathrm{cm^{-2}}$. The reductions are about 10% and 30% of $p^*$.

## What the classical picture leaves out

**Confinement.** A hole at the surface sits between the oxide and a potential that rises as $eFz$. Its lowest energy is not zero. With mass $m$ along $z$,

$$
-\frac{\hbar^2}{2m}\psi''+eFz\,\psi=E\psi,
$$

where $\psi$ is now the wave function. Set $z=\ell x$ with $\ell^3=\hbar^2/(2meF)$ and divide by $eF\ell$. The equation becomes $\psi''=(x-E/eF\ell)\,\psi$, with derivatives now taken in $x$. The solution that decays at large $x$ is the Airy function $\mathrm{Ai}(x-E/eF\ell)$. It must vanish at the oxide, taken as a hard wall. The first zero of $\mathrm{Ai}$ is at $-2.338$, so $E_1=2.338\,eF\ell$.

For a rough heavy-hole mass of 0.28 free-electron masses and the onset field of 0.50 MV/cm, $E_1=0.163$ eV. The potential rises by 0.15 eV across the whole cap. The lowest level of this triangular well would thus lie above the silicon band edge at the far side of the cap, and the picture of a separate surface level fails at $p^*$. The shift of the onset cannot be read from $E_1$ alone, because channel holes have a confinement energy too.

A self-consistent Schrödinger–Poisson calculation treats both regions together. It uses one band, masses of 0.28 along $z$ and 0.25 in the plane, a 10 nm SiGe layer on 7 nm of buffer, and 300 K. The shares of holes found in the cap are:

| $p/p^*$ | classical | quantum |
|---|---|---|
| 0.5 | 2% | 6% |
| 1 | 17% | 15% |
| 2 | 48% | 35% |
| 3 | 63% | 50% |

The near agreement at $p^*$ hides a different distribution. There the quantum density has a single maximum, at $z=4.0$ nm, inside the SiGe. At $2p^*$ there is still one maximum, at 3.5 nm. At $3p^*$ a second one appears in the cap, at 1.5 nm. (Maxima below 5% of the highest density were not counted.) If "open" means a separate peak of hole density in the cap, this calculation places the opening just above $2p^*$, between $2.0p^*$ and $2.1p^*$, where about 36% of the holes are already in the cap. This value depends strongly on the mass along $z$: it is about $1.3p^*$ for 0.5 and about $2.5p^*$ for 0.2 free-electron masses. The larger quantum share at $0.5p^*$ is probably the tail of the channel states reaching into the cap; the calculation did not separate this from the other differences between the two columns.

This does not rescue the factor of two in the tempting solution. That factor came from a wrong field, and the quantum calculation uses the full field of Gauss's law.

**Degeneracy.** A single two-dimensional subband with two spin states has $m_\parallel/(\pi\hbar^2)$ states per energy and area, where $m_\parallel$ is the in-plane mass. Filling it with $p^*$ holes at zero temperature takes a Fermi energy $\pi\hbar^2p^*/m_\parallel=31$ meV. This is comparable with $k_BT$ at 300 K, so Boltzmann statistics is a rough approximation here. At 30 K it is about twelve times $k_BT$, so the values given above for that temperature illustrate the classical law and do not describe real holes. The quantum calculation uses Fermi statistics.

## Beside a real transistor

An offset of 0.15 eV corresponds to a germanium fraction of roughly 0.2 in SiGe strained to silicon, and a cap of a few nanometres is a realistic choice. At the onset, continuity of displacement gives an oxide field of $0.50\times11.7/3.9=1.5$ MV/cm, well below a rough breakdown field of 10 MV/cm for silicon dioxide, so the density $p^*$ is within reach. Real devices break the assumption of negligible depletion charge, which lowers the classical onset by 10 to 30% for the dopings above. Their holes are also confined, which in the one-band calculation, made without depletion charge, delays a separate surface peak to about twice $p^*$ for the masses used. Depletion charge adds to the cap field and so lowers that density too, to about $1.9p^*$ and $1.7p^*$ for the two dopings above. The finite-temperature results also give silicon and SiGe the same density of states, whereas strain splits the hole bands of the SiGe and lowers its value. In the classical model at 300 K, a silicon value two to four times that of the SiGe raises the share of holes in the cap at $p^*$ from 17% to between 23% and 30%. The one-band calculation also omits light holes, band mixing, exchange and correlation, and penetration into the oxide, so its densities are estimates as well.

The classical formula shows how the design enters. At fixed offset and without depletion charge, $p^*$ varies as $1/t$: a 2 nm cap gives $4.8\times10^{12}\ \mathrm{cm^{-2}}$ and a 5 nm cap $1.9\times10^{12}\ \mathrm{cm^{-2}}$. Thinning the cap therefore raises the classical onset. This alone does not fix the best thickness, since a thinner cap also brings the channel holes nearer to the oxide. The main computed values are collected in the numerical output.

## Computed values

```
valence offset: 0.15 eV; cap: 3.0 nm
relative permittivity: Si 11.7, oxide 3.9
e/eps of silicon: 1.5466 V nm
onset density p*: 3.233e+12 cm^-2
cap field at onset: 0.500 MV/cm
oxide field at onset: 1.50 MV/cm
p* for 2 nm cap: 4.85e+12 cm^-2
p* for 5 nm cap: 1.94e+12 cm^-2
30 K, Poisson-Boltzmann: p/p*, channel pc/p*
  0.5  0.500
  0.8  0.800
  1.0  0.958
  1.5  0.996
  2.0  1.005
300 K: p/p*, pc/p* from Poisson solver, from coth law
  0.5  0.488  0.488
  1.0  0.831  0.831
  2.0  1.041  1.042
kT at 300 K: 25.85 meV
2D Fermi energy at p*, T=0: 31.0 meV
assumed buffer band bending: 0.75 V
N_D 1e+16 cm^-3: Ndep 3.11e+11, onset 2.92e+12 cm^-2
N_D 1e+17 cm^-3: Ndep 9.85e+11, onset 2.25e+12 cm^-2
masses: normal 0.28, in-plane 0.25 m0
SiGe thickness 10 nm, buffer 7 nm
Airy level in the cap field: 0.163 eV
same level on the grid: 0.163 eV
300 K: p/p*, p (cm^-2), cap share classical, quantum, maxima (nm)
  0.5  1.62e+12  0.024  0.063  [4.5]
  1.0  3.23e+12  0.169  0.148  [4.0]
  2.0  6.47e+12  0.479  0.353  [3.5]
  3.0  9.70e+12  0.631  0.502  [1.5, 3.3]
```
